# Resistance levels and read margins of two series tunnel junctions

A memory cell consists of two magnetic tunnel junctions in series. In each, a thin insulating barrier separates a magnetic layer of fixed direction from one that can be reversed. The two magnetizations are either parallel (P) or antiparallel (AP), and each junction can be set independently of the other. Both junctions have the same parallel-state resistance-area product $RA$ and the same magnetoresistance

$$m=\frac{R_{AP}-R_P}{R_P}>0 .$$

The smaller junction has area $A$ and the larger has area $kA$, with $k\ge 1$. Subscripts $s$ and $l$ denote the small and the large junction, and $r=RA/A$ is the P resistance of the small one. Except in part (d), resistance is calculated as independent of voltage.

For numerical work take $RA=10\ \Omega\,\mu\mathrm{m}^2$, $m=1.2$, a small circular junction of diameter 50 nm, a read current $I=10\ \mu$A and a temperature $T=300$ K.

## Part (a)

**Question.** Let $k=2$. Find the total resistance of each of the four states and show that the levels are equally spaced. Evaluate the levels and the read voltages.

**Answer.** Divide a barrier into equal patches. With a uniform current density they conduct in parallel, so the conductance is proportional to area and the resistance is $RA/\text{area}$. The small junction therefore has

$$R_s=r\ \text{(P)},\qquad R_s=r(1+m)\ \text{(AP)},$$

and the large one, with twice the area, has

$$R_l=\frac r2\ \text{(P)},\qquad R_l=\frac r2(1+m)\ \text{(AP)}.$$

Going from P to AP adds $mr$ in the small junction and $mr/2$ in the large one. Let $s$ and $l$ be 0 for P and 1 for AP. The same current flows through both junctions, so their voltages add, and so do their resistances:

$$R=r(1+ms)+\frac r2(1+ml)=\frac{3r}{2}+\frac{mr}{2}(2s+l).$$

The integer $n=2s+l$ is the binary number with digits $s$ and $l$. The states $(s,l)=(0,0),(0,1),(1,0),(1,1)$ give $n=0,1,2,3$, each once. Hence

$$R_n=\frac r2(3+nm),\qquad R_{n+1}-R_n=\frac{mr}{2}.$$

The gap is the same for all three neighbouring pairs. The small junction supplies the more significant digit, because it has the larger resistance.

The small area is $\pi(0.050)^2/4=0.001963\ \mu\mathrm{m}^2$, so $r=10/0.001963=5093\ \Omega$. The lowest level is $1.5\times5093=7639\ \Omega$ and the gap is $1.2\times5093/2=3056\ \Omega$. Multiplication by $10\ \mu$A gives the read voltages:

- both P: 7639 Ω, 76.4 mV
- large AP: 10695 Ω, 107.0 mV
- small AP: 13751 Ω, 137.5 mV
- both AP: 16807 Ω, 168.1 mV

Neighbouring voltages differ by 30.56 mV. The highest and lowest levels have the ratio $(3+3m)/3=1+m=2.2$, the same as for a single junction. The second junction places two more levels inside that relative range; it does not widen it.

## Part (b)

**Question.** Does any other $k\ge1$ give four equally spaced levels? What replaces the condition on $k$ if the two junctions have different magnetoresistances $m_s$ and $m_l$? What does a fixed access resistance do?

**Answer.** For general $k$ the large junction has P resistance $r/k$ and gains $mr/k$ on going to AP. Measured from the lowest level, and for $k>1$, the levels in rising order are

$$0,\qquad \frac{mr}{k},\qquad mr,\qquad mr\left(1+\frac1k\right).$$

The first and last gaps, called the outer gaps, are both $mr/k$. The middle gap is $mr-mr/k$. Their ratio is

$$\frac{\text{middle}}{\text{outer}}=\frac{mr(1-1/k)}{mr/k}=k-1 .$$

Equal spacing requires $k-1=1$, so $k=2$ is the only solution. At $k=1$ the middle gap vanishes and three distinct levels remain: equal junctions cannot reveal which of them is AP. For $k\gg1$ the levels form two close pairs, because the large junction hardly changes the total.

With different magnetoresistances the resistance changes are $\Delta_s=m_sr$ and $\Delta_l=m_lr/k$. If $\Delta_s>\Delta_l$, the outer gaps are $\Delta_l$ and the middle gap is $\Delta_s-\Delta_l$, so

$$\frac{\text{middle}}{\text{outer}}=\frac{\Delta_s}{\Delta_l}-1=k\frac{m_s}{m_l}-1 .$$

The condition is now $km_s/m_l=2$. For example, $k=1.6$ with $m_s/m_l=1.25$ gives equal gaps. If instead $\Delta_l>\Delta_s$, the junctions exchange roles and the condition is $\Delta_l/\Delta_s=2$. In either case one resistance change must be twice the other; the area ratio of two is the form this takes when $RA$ and $m$ are equal.

A fixed resistance in series, such as that of a selection transistor treated as ohmic, adds the same amount to all four levels and cancels from every gap. It does reduce the relative signal. With 2000 Ω the ratio of highest to lowest level falls from 2.2 to

$$\frac{16807+2000}{7639+2000}=1.951 .$$

## Part (c)

**Question.** The cell is now read by applying a fixed voltage $V$ and measuring the current. Are the four currents equally spaced? Find the ratio of the first current gap to the last and evaluate it.

**Answer.** The current in level $n$ is

$$I_n=\frac{V}{R_n}=\frac{2V}{r}\,\frac{1}{3+nm}.$$

The first gap is

$$I_0-I_1=\frac{2V}{r}\left(\frac13-\frac1{3+m}\right)=\frac{2V}{r}\,\frac{m}{3(3+m)},$$

and the last is

$$I_2-I_3=\frac{2V}{r}\left(\frac1{3+2m}-\frac1{3+3m}\right)=\frac{2V}{r}\,\frac{m}{(3+2m)(3+3m)}.$$

Dividing, and cancelling the factor 3 in $3+3m=3(1+m)$,

$$\frac{I_0-I_1}{I_2-I_3}=\frac{(3+2m)(1+m)}{3+m}=\frac{3+5m+2m^2}{3+m}.$$

The numerator exceeds the denominator by $4m+2m^2>0$, so the ratio is greater than 1 for every $m>0$ and tends to 1 as $m\to0$. For $m=1.2$ it is $5.4\times2.2/4.2=2.83$. At $V=0.1$ V the currents are 13.09, 9.35, 7.27 and 5.95 μA, so the gaps shrink from 3.74 to 1.32 μA. Equal spacing thus belongs to resistance, or to voltage at fixed current. For a fixed-voltage reader, thresholds placed midway between neighbouring currents are unequally spaced.

## Part (d)

**Question.** Let the magnetoresistance fall with the voltage $V$ across a junction as

$$m(V)=\frac{m}{1+V^2/V_h^2},$$

while the P resistance stays constant. Resistance now means voltage divided by current. For $k=2$ and a fixed read current, find middle/outer to second order in $v=Ir(1+m)/V_h$. Evaluate it for $V_h=0.5$ V.

**Answer.** At fixed current the voltage across each junction depends on its own state alone. The added resistances $\Delta_s$ and $\Delta_l$ are therefore independent of the other junction's state. The two outer gaps both equal $\Delta_l$ and stay equal to each other; only the middle gap can differ.

To lowest order the small junction in AP carries the voltage $Ir(1+m)=vV_h$. The large one has half the resistance and carries $vV_h/2$. Corrections to these voltages are themselves of relative order $v^2$, so they change $m(V)$ only at order $v^4$. Using $1/(1+x)\simeq1-x$ for small $x$,

$$\Delta_s\simeq mr(1-v^2),\qquad \Delta_l\simeq\frac{mr}{2}\left(1-\frac{v^2}{4}\right).$$

Then, keeping terms up to $v^2$,

$$\frac{\text{middle}}{\text{outer}}=\frac{\Delta_s}{\Delta_l}-1\simeq2(1-v^2)\left(1+\frac{v^2}{4}\right)-1\simeq2\left(1-\frac{3v^2}{4}\right)-1=1-\frac{3v^2}{2}.$$

The middle gap shrinks because the small junction sees twice the voltage and loses more of its magnetoresistance.

Here the small junction in AP carries 0.112 V, so $v=0.224$ and $v^2=0.0502$. The formula gives 0.9247. Solving the nonlinear voltage equation of each junction numerically gives 0.9325. The difference, 0.0078, is about $3v^4$, the size expected of the next order. The solved outer gaps are 3018 Ω and the middle gap is 2815 Ω. Relative to the constant-$m$ value of 3056 Ω these are reductions of 1.2% and 7.9%. Since $v$ is proportional to $I$, halving the read current reduces the departure from equal spacing about fourfold, but it also halves the voltage gap.

## Part (e)

**Question.** Electrons tunnel independently in both directions, and each electrode is in thermal equilibrium. Derive the current noise density of one junction. Find the rms voltage noise of the cell with both junctions AP, for a fixed drive current and an ideal bandwidth $B=100$ MHz. Compare it with half a voltage gap. Use constant $m$.

**Answer.** Consider first independent events in one direction with mean current $I_1$. In a time $\tau$ the mean number of electrons is $I_1\tau/e$, and for independent events the variance of the number equals its mean. The current averaged over $\tau$ is the number times $e/\tau$, so its variance is

$$\left(\frac e\tau\right)^2\frac{I_1\tau}{e}=\frac{eI_1}{\tau}.$$

Averaging over $\tau$ passes white noise with an equivalent bandwidth $1/(2\tau)$. Setting $S_I/(2\tau)=eI_1/\tau$ gives $S_I=2eI_1$, counted over positive frequencies.

Fluctuations of the forward and backward currents $I_+$ and $I_-$ are independent, so their noise densities add, while the net current is the difference:

$$S_I=2e(I_++I_-),\qquad I=I_+-I_- .$$

At electron energy $E$, forward tunnelling needs a filled state on the first side and an empty one on the second. The ratio of the two rates is

$$\frac{f_1(1-f_2)}{f_2(1-f_1)}=e^{eV/k_BT},$$

because a Fermi function obeys $f/(1-f)=e^{-(E-\mu)/k_BT}$ and the chemical potentials $\mu$ differ by $eV$. The ratio does not depend on $E$, so $I_+/I_-=e^{eV/k_BT}$ for the totals. Therefore

$$S_I=2eI\,\frac{e^{eV/k_BT}+1}{e^{eV/k_BT}-1}=2eI\coth\frac{eV}{2k_BT}.$$

For $eV\ll k_BT$, $\coth x\simeq1/x$ gives the thermal noise $4k_BT/R$. For $eV\gg k_BT$ the result is the shot noise $2eI$. The example lies between these limits.

With the drive current fixed, a junction of resistance $R$ turns its current noise into voltage noise of density $R^2S_I$. The junctions fluctuate independently, so these densities add. At 300 K, $k_BT/e$ is 25.9 mV. The small junction (11.2 kΩ, 112 mV) has a coth factor of 1.03 and contributes $4.1\times10^{-16}\ \mathrm{V^2/Hz}$. The large one (5.60 kΩ, 56 mV) has a factor of 1.26 and contributes $1.3\times10^{-16}\ \mathrm{V^2/Hz}$. Thus

$$V_{\rm rms}=\sqrt{5.4\times10^{-16}\times10^8}\ \mathrm V=0.232\ \mathrm{mV}.$$

Half a gap is 15.28 mV, or 66 times this noise. Thermal and shot noise do not limit this reading. Low-frequency resistance noise, magnetic fluctuations and amplifier noise are not included.

## Part (f)

**Question.** The two junction resistances vary from cell to cell by independent Gaussian errors of relative standard deviation $q$. Thresholds are fixed midway between the nominal levels. How many standard deviations separate the top level from its threshold? Evaluate this for $q=5\%$, and find the $q$ that gives six. Separately, what happens if etching removes 2 nm from both diameters?

**Answer.** In the top state the resistances are $r(1+m)$ and $r(1+m)/2$. Independent errors add in squares:

$$\sigma^2=q^2r^2(1+m)^2\left(1+\frac14\right),\qquad \sigma=\frac{\sqrt5}{2}\,q\,r(1+m).$$

Half a gap is $mr/4$, so the separation in standard deviations is

$$z=\frac{mr/4}{\sigma}=\frac{m}{2\sqrt5\,q(1+m)} .$$

For $q=0.05$, $\sigma=626\ \Omega$ and $z=1528/626=2.44$. The Gaussian tail beyond this is 0.74%, the fraction of cells whose top level is misread. The inner levels have thresholds on both sides, so this need not be the largest error among the four levels. Six standard deviations require $q=2.03\%$.

A larger $m$ helps only up to a point. As $m\to\infty$, $z\to1/(2\sqrt5\,q)$, which is 4.47 for $q=5\%$. With this spread and these fixed thresholds, no magnetoresistance gives six standard deviations, because the errors grow along with the levels.

The etching error acts differently, since it is the same for both diameters. The large diameter is nominally $50\sqrt2=70.71$ nm, and the area ratio becomes

$$k=\left(\frac{70.71-2}{50-2}\right)^2=2.049 .$$

By part (b), middle/outer becomes $k-1=1.049$. The smaller junction loses the greater fraction of its area, so the middle gap ends up 4.9% larger than the outer gaps. This is opposite in sign to the bias effect of part (d). Both junctions also gain resistance, 8.5% in the small one and 5.9% in the large one, so all levels rise and the lower three come closer to the fixed thresholds above them.

## Part (g)

**Question.** Heating reduces $m$ to 1.05 in both junctions, with $r$ unchanged. Are the levels still equally spaced, and do the old thresholds still work? Then assess the electrical stress for a 1 nm barrier, and discuss how well the model represents real junctions.

**Answer.** Nothing in part (a) depended on the value of $m$, so the spacing stays equal, with gap $1.05\times5093/2=2674\ \Omega$. The top level moves down to $7639+3\times2674=15661\ \Omega$. The old threshold below it is $13751+1528=15279\ \Omega$. The margin has fallen from 1528 to 382 Ω, because the top level moves by three times the change in one gap. The voltage dependence of part (d), left out here, would lower the top level further and reduce this margin. Equal spacing does not by itself protect fixed thresholds; they should follow the temperature.

The largest barrier field is that of the small junction in AP, $0.112\ \mathrm V/1\ \mathrm{nm}=1.12$ MV/cm. This is about a tenth of a rough breakdown field of 10 MV/cm. The small junction's current density is 0.509 MA/cm², about a sixth of a rough switching density of 3 MA/cm². These ratios suggest that a short read is safe, but they do not give a lifetime or a probability of accidental switching.

The parameters are rough values in the regime of CoFeB/MgO junctions, for which a magnetoresistance near 100% and an $RA$ of several $\Omega\,\mu\mathrm{m}^2$ are ordinary. Equal $RA$ and $m$ are most plausible when both junctions are cut side by side from one film; two barriers stacked vertically must be matched separately. Real junctions break the assumption of constant $m$, which for the assumed $V_h$ lowers the middle gap by 7.9%. They also vary from cell to cell: for an independent spread of 5%, one standard deviation of the top level is 41% of half a gap. The assumed heating moves that level further, by 75% of half a gap, but shared thresholds can follow a shift common to all cells; they cannot follow independent errors. The numerical output lists the values used.

## Numbers as computed

```
RA product: 10 ohm um^2
magnetoresistance m: 1.2
small diameter: 50 nm
large diameter: 70.71 nm
small area: 0.001963 um^2
large area: 0.003927 um^2
small junction, P: 5093 ohm
small junction, AP: 1.12e+04 ohm
large junction, P: 2546 ohm
large junction, AP: 5602 ohm
level both P: 7639 ohm, read voltage 76.4 mV
level large AP: 10695 ohm, read voltage 107.0 mV
level small AP: 13751 ohm, read voltage 137.5 mV
level both AP: 16807 ohm, read voltage 168.1 mV
gaps: 3056, 3056, 3056 ohm
read current: 10 uA
voltage gap: 30.56 mV
ratios in scan 0.20 to 5.00 with equal gaps: [0.5, 2.0]
fixed read voltage: 0.1 V
currents at fixed voltage: 13.09, 9.35, 7.27, 5.95 uA
first/last current gap: 2.829
half-value voltage V_h: 0.5 V
small AP voltage at read current (constant m): 0.112 V
v squared: 0.05022
middle/outer gap with bias, solved: 0.9325
middle/outer gap with bias, 1-1.5v^2: 0.9247
outer and middle gap with bias: 3018, 2815 ohm
m when hot (assumed): 1.05
gap when hot: 2674 ohm
edge loss on each diameter: 2 nm
area ratio after edge loss: 2.049
middle/outer gap after edge loss: 1.049
access resistance: 2000 ohm
top/bottom level without access: 2.2
top/bottom level with access: 1.951
temperature: 300 K
bandwidth: 100 MHz
rms electrical noise, both AP: 0.232 mV
half voltage gap / rms noise: 65.8
resistance spread per junction: 5 %
standard deviation of top level: 626 ohm
half gap / standard deviation: 2.44
top level misread fraction: 0.74 %
spread allowed for six deviations: 2.03 %
barrier thickness: 1 nm
barrier field, small AP: 1.12 MV/cm
rough breakdown field: 10 MV/cm
field / breakdown field: 0.11
current density, small junction: 0.509 MA/cm^2
rough switching density: 3 MA/cm^2
density / switching density: 0.17
```
